**Return-voltage peak of a leaky capacitor with one relaxation branch**

The program tests the peak time t_m = ln(s1/s2)/(s1 − s2), where s1 > s2 are the decay rates of the open circuit. Here tau0 = R0C0 is the leakage time, tau1 = R1C1 the branch time and k = C1/C0 the capacitance ratio. It asserts agreement of the formula with a charge-based integration of the charge, short and open stages, and with peaks found from matrix exponentials for 60 random parameter sets. Further assertions cover the bounds on the rates, the trends with tau0, tau1 and k, both leakage limits, the absence of a peak without leakage, and the recovery of tau1 from a computed curve. For the example, with tau1 = 100 s and tau0 = 20 000 s, the peak comes at 530.81 s and reaches 438 mV. The peak time would equal tau1 if tau0 were 100.167 s, with tau1 and k held fixed. The output also sizes neglected effects: a 10 MOhm meter moves the peak to 25.6 s, and a second branch with a relaxation time of 1000 s moves it to 2233.5 s for the same charging and shorting times.

## Check in Python

```python
"""Return-voltage peak of a leaky capacitor with one relaxation branch.

Result under test: after charging, shorting and opening, the terminal voltage
peaks at t_m = ln(s1/s2)/(s1-s2), where s1 > s2 are the open-circuit decay
rates, roots of s^2 - [1/tau0 + (1+k)/tau1] s + 1/(tau0 tau1) = 0.
C0, R0: prompt capacitance and leakage resistance, tau0 = R0 C0.
C1, R1: series relaxation branch, tau1 = R1 C1, k = C1/C0.
V: terminal voltage; u: voltage on C1; u0: its value at opening.
SI units inside the program, except that E_leak, E_branch and names with eV
use electronvolts.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq


def decay_rates(tau0, tau1, k):
    total = 1 / tau0 + (1 + k) / tau1
    product = 1 / (tau0 * tau1)
    fast = (total + np.sqrt(total**2 - 4 * product)) / 2
    return fast, product / fast


def peak_formula(tau0, tau1, k):
    fast, slow = decay_rates(tau0, tau1, k)
    return np.log(fast / slow) / (fast - slow)


def circuit_matrix(c0, r0, branches, bias=0.0):
    """State: V, branch voltages, and a constant 1 that carries meter bias."""
    n = len(branches)
    m = np.zeros((n + 2, n + 2))
    m[0, 0] = -1 / (r0 * c0)
    m[0, -1] = bias / c0
    for j, (r, c) in enumerate(branches, start=1):
        m[0, 0] -= 1 / (r * c0)
        m[0, j] = 1 / (r * c0)
        m[j, 0] = 1 / (r * c)
        m[j, j] = -1 / (r * c)
    return m


def simulated_peak(m, start):
    """First zero of dV/dt, found by marching the matrix exponential."""
    def slope(t):
        return m[0] @ (expm(m * t) @ start)
    t = 0.01 / abs(np.trace(m))
    assert slope(t) > 0
    while slope(t) > 0:
        t *= 1.3
    return brentq(slope, t / 1.3, t)


def scaled_peak(tau0, tau1, k):
    m = circuit_matrix(1.0, tau0, [(tau1 / k, k)])
    return simulated_peak(m, np.array([0.0, 1.0, 1.0]))


def full_protocol(c0, r0, c1, r1, v0, t_charge, t_short):
    """Integrate charge, short and open stages using charges q0 and q1."""
    def held(voltage):
        return lambda t, q: [(voltage - q[0] / c1) / r1]

    opts = dict(method="DOP853", rtol=1e-11, atol=1e-19)
    q1 = solve_ivp(held(v0), (0, t_charge), [0.0], **opts).y[0, -1]
    q1 = solve_ivp(held(0.0), (0, t_short), [q1], **opts).y[0, -1]

    def opened(t, q):
        branch = (q[1] / c1 - q[0] / c0) / r1
        return [branch - q[0] / (c0 * r0), -branch]

    def top(t, q):
        return opened(t, q)[0]
    top.direction = -1
    top.terminal = True
    run = solve_ivp(opened, (0, 50 * r1 * c1), [0.0, q1], events=top, **opts)
    qa, qb = run.y_events[0][0]
    return run.t_events[0][0], qa / c0, qb / c1, q1 / c1


# ---- example parameters: rough polyester-film regime ----
C0, R0, C1, R1 = 1e-6, 2e10, 5e-9, 2e10
V0, t_charge, t_short = 100.0, 1000.0, 10.0
thickness, eps_r = 5e-6, 3.2
tau0, tau1, k = R0 * C0, R1 * C1, C1 / C0
s1, s2 = decay_rates(tau0, tau1, k)
t_m = peak_formula(tau0, tau1, k)
u0 = V0 * (1 - np.exp(-t_charge / tau1)) * np.exp(-t_short / tau1)
V_m = k * u0 / (tau1 * s1) * np.exp(-s2 * t_m)

# ---- full protocol against the closed formulas ----
t_ode, v_ode, u_ode, u0_ode = full_protocol(
    C0, R0, C1, R1, V0, t_charge, t_short)
assert abs(t_ode / t_m - 1) < 1e-5
assert abs(v_ode / V_m - 1) < 1e-7
assert abs(u0_ode / u0 - 1) < 1e-8
assert abs(u_ode / (V_m * (1 + R1 / R0)) - 1) < 1e-5
t_other = full_protocol(C0, R0, C1, R1, 10.0, 50.0, 200.0)[0]
assert abs(t_other / t_ode - 1) < 1e-5

# ---- wide parameter scan ----
rng = np.random.default_rng(4)
worst = 0.0
for _ in range(60):
    a0 = 10 ** rng.uniform(-3, 4)
    kk = 10 ** rng.uniform(-3, 1)
    m = circuit_matrix(1.0, a0, [(1 / kk, kk)])
    slow, fast = np.sort(-np.linalg.eigvals(m[:2, :2]).real)
    f, s = decay_rates(a0, 1.0, kk)
    assert abs(f / fast - 1) < 1e-8 and abs(s / slow - 1) < 1e-8
    assert slow < min(1 / a0, 1.0) and fast > max(1 / a0, 1.0)
    found = scaled_peak(a0, 1.0, kk)
    worst = max(worst, abs(found / peak_formula(a0, 1.0, kk) - 1))
    assert found < np.sqrt(a0)
    x = np.log(fast / slow) / 2
    assert abs(found / (np.sqrt(a0) * x / np.sinh(x)) - 1) < 1e-6
assert worst < 1e-6

# ---- integral form, on the simulated peak ----
for a0, kk in [(0.3, 0.2), (5.0, 1.0), (40.0, 0.05)]:
    total = 1 / a0 + 1 + kk
    area = quad(lambda y: 1 / (y * y + total * y + 1 / a0), 0, np.inf,
                epsabs=1e-11, epsrel=1e-10, limit=200)[0]
    assert abs(area / scaled_peak(a0, 1.0, kk) - 1) < 1e-7

# ---- trends: up with tau0, up with tau1, down with k ----
grid = np.geomspace(0.01, 100, 17)
assert np.all(np.diff([scaled_peak(g, 1.0, 0.3) for g in grid]) > 0)
assert np.all(np.diff([scaled_peak(1.0, g, 0.3) for g in grid]) > 0)
assert np.all(np.diff([scaled_peak(3.0, 1.0, g) for g in grid]) < 0)

# ---- weak and strong leakage limits ----
weak_err, strong_err = [], []
for ratio in (1e3, 1e5):
    weak = np.log(1.5**2 * ratio) / 1.5
    weak_err.append(abs(weak / scaled_peak(ratio, 1.0, 0.5) - 1))
    strong = np.log(ratio) / ratio
    strong_err.append(abs(strong / scaled_peak(1 / ratio, 1.0, 0.5) - 1))
assert weak_err[1] < 0.1 * weak_err[0] and weak_err[0] < 0.01
assert strong_err[1] < 0.1 * strong_err[0] and strong_err[0] < 0.01

# ---- no leakage: steady rise to a plateau, no peak ----
m = circuit_matrix(1.0, np.inf, [(2.0, 0.5)])
begin = np.array([0.0, 1.0, 1.0])
rise = [(expm(m * t) @ begin)[0] for t in np.linspace(0, 10, 60)]
assert np.all(np.diff(rise) > 0)
assert abs((expm(m * 40) @ begin)[0] - 0.5 / 1.5) < 1e-10

# ---- the single leakage time at which the peak equals tau1 ----
signs = np.sign([scaled_peak(g * tau1, tau1, k) - tau1
                 for g in np.geomspace(0.011, 130, 24)])
assert np.count_nonzero(np.diff(signs)) == 1
tau0_equal = brentq(lambda z: scaled_peak(z, tau1, k) - tau1,
                    0.5 * tau1, 3 * tau1)
assert tau0_equal > tau1

# ---- example curve: initial slope, late slope, inversion for tau1 ----
M = circuit_matrix(C0, R0, [(R1, C1)])
start = np.array([0.0, u0, 1.0])


def voltage(t):
    return (expm(M * t) @ start)[0]


slope0 = k * u0 / tau1
assert abs(voltage(1e-3) / 1e-3 / slope0 - 1) < 1e-4
late_rate = np.log(voltage(3000.0) / voltage(4000.0)) / 1000.0
assert abs(late_rate / s2 - 1) < 1e-7
fast_found = brentq(lambda s: np.log(s / late_rate) / (s - late_rate) - t_ode,
                    1.001 * late_rate, 10.0)
tau1_found = 1 / (fast_found * late_rate * tau0)
assert abs(tau1_found / tau1 - 1) < 1e-4

# ---- sizes of neglected effects ----


def peak_with(r0=R0, r1=R1, bias=0.0):
    return simulated_peak(circuit_matrix(C0, r0, [(r1, C1)], bias), start)


def with_meter(r_meter):
    return peak_with(r0=1 / (1 / R0 + 1 / r_meter))


kB_eV = const.k / const.e
T, T_hot, E_leak, E_branch = 300.0, 310.0, 1.0, 0.5
inv = (1 / T_hot - 1 / T) / kB_eV
t_hot = peak_with(r0=R0 * np.exp(E_leak * inv),
                  r1=R1 * np.exp(E_branch * inv))
tau2 = 1000.0


def two_branch_peak(tc, ts):
    m2 = circuit_matrix(C0, R0, [(R1, C1), (tau2 / C1, C1)])
    u = [V0 * (1 - np.exp(-tc / z)) * np.exp(-ts / z) for z in (tau1, tau2)]
    return simulated_peak(m2, np.array([0.0, u[0], u[1], 1.0]))


field, field_ret = V0 / thickness, V_m / thickness
eps = eps_r * const.epsilon_0


def schottky(f):
    return np.sqrt(const.e * f / (4 * np.pi * eps))


barrier_eV = 2.0
fn_exponent = (4 * np.sqrt(2 * const.m_e) * (barrier_eV * const.e)**1.5
               / (3 * const.e * const.hbar * field))
dipole = 2 * 1e-21 / const.c
breakdown = 5e8


def show(label, value, unit=""):
    print(f"{label}: {value} {unit}".rstrip())


show("C0", f"{C0*1e6:.1f}", "uF")
show("R0", f"{R0/1e9:.1f}", "GOhm")
show("C1", f"{C1*1e9:.1f}", "nF")
show("R1", f"{R1/1e9:.1f}", "GOhm")
show("Charging voltage", f"{V0:.0f}", "V")
show("Charging time", f"{t_charge:.0f}", "s")
show("Shorting time", f"{t_short:.0f}", "s")
show("Film thickness", f"{thickness*1e6:.1f}", "um")
show("Relative permittivity", f"{eps_r:.1f}")
show("Implied resistivity", f"{tau0/eps*100:.2e}", "Ohm cm")
show("tau0", f"{tau0:.0f}", "s")
show("tau1", f"{tau1:.1f}", "s")
show("k = C1/C0", f"{k:.4f}")
show("Fast rate s1", f"{s1:.6e}", "1/s")
show("Slow rate s2", f"{s2:.6e}", "1/s")
show("1/s1", f"{1/s1:.3f}", "s")
show("1/s2", f"{1/s2:.1f}", "s")
show("ln(s1/s2)", f"{np.log(s1/s2):.4f}")
show("Peak time, formula", f"{t_m:.2f}", "s")
show("Peak time, formula", f"{t_m/60:.2f}", "min")
show("Peak time, full integration", f"{t_ode:.2f}", "s")
show("Same, 10 V, 50 s charge, 200 s short", f"{t_other:.2f}", "s")
show("Peak time / tau1", f"{t_m/tau1:.3f}")
show("sqrt(tau0 tau1)", f"{np.sqrt(tau0*tau1):.1f}", "s")
show("Weak-leakage estimate",
     f"{tau1/(1+k)*np.log((1+k)**2*tau0/tau1):.2f}", "s")
show("Branch voltage at opening u0", f"{u0:.3f}", "V")
show("Initial slope", f"{slope0*1e3:.3f}", "mV/s")
show("Peak voltage", f"{V_m*1e3:.2f}", "mV")
show("Branch voltage u at peak", f"{u_ode*1e3:.2f}", "mV")
show("Leakage current at peak", f"{v_ode/R0*1e12:.2f}", "pA")
show("Branch current at peak", f"{(u_ode-v_ode)/R1*1e12:.2f}", "pA")
show("V(tau1)/V(peak)", f"{voltage(tau1)/V_m:.4f}")
show("tau0 that makes peak time = tau1", f"{tau0_equal:.3f}", "s")
show("tau1 recovered from curve", f"{tau1_found:.3f}", "s")
show("Largest relative error in scan", f"{worst:.1e}")
show("Peak, 10 MOhm meter", f"{with_meter(1e7):.2f}", "s")
show("Peak, 10 GOhm meter", f"{with_meter(1e10):.1f}", "s")
show("Peak, 100 TOhm meter", f"{with_meter(1e14):.2f}", "s")
show("Peak, +1 pA meter bias", f"{peak_with(bias=1e-12):.1f}", "s")
show("Peak, +10 pA meter bias", f"{peak_with(bias=1e-11):.1f}", "s")
show("Temperatures compared", f"{T:.0f} and {T_hot:.0f}", "K")
show("Activation, leak and branch", f"{E_leak:.1f} and {E_branch:.1f}", "eV")
show("Peak at higher temperature", f"{t_hot:.1f}", "s")
show("Peak, R0 ten times larger", f"{peak_with(r0=10*R0):.1f}", "s")
show("Second branch: same C1, tau2", f"{tau2:.0f}", "s")
show("Two branches, 1000 s charge, 10 s short",
     f"{two_branch_peak(1000, 10):.1f}", "s")
show("Two branches, 1000 s charge, 100 s short",
     f"{two_branch_peak(1000, 100):.1f}", "s")
show("Two branches, 100 s charge, 10 s short",
     f"{two_branch_peak(100, 10):.1f}", "s")
show("Charging field", f"{field/1e8:.2f}", "MV/cm")
show("Rough breakdown field", f"{breakdown/1e8:.0f}", "MV/cm")
show("Field at return peak", f"{field_ret/1e8:.2e}", "MV/cm")
show("Schottky lowering/kT, static eps, charging", f"{schottky(field)/(kB_eV*T):.2f}")
show("Schottky lowering/kT, static eps, return", f"{schottky(field_ret)/(kB_eV*T):.2f}")
show("Tunnelling exponent, 2 eV barrier", f"{fn_exponent:.0f}")
show("Dipole energy/kT, 2 D, charging", f"{dipole*field/(const.k*T):.4f}")
print("PASS")
```

Printed output:

```
C0: 1.0 uF
R0: 20.0 GOhm
C1: 5.0 nF
R1: 20.0 GOhm
Charging voltage: 100 V
Charging time: 1000 s
Shorting time: 10 s
Film thickness: 5.0 um
Relative permittivity: 3.2
Implied resistivity: 7.06e+16 Ohm cm
tau0: 20000 s
tau1: 100.0 s
k = C1/C0: 0.0050
Fast rate s1: 1.005025e-02 1/s
Slow rate s2: 4.975001e-05 1/s
1/s1: 99.500 s
1/s2: 20100.5 s
ln(s1/s2): 5.3083
Peak time, formula: 530.81 s
Peak time, formula: 8.85 min
Peak time, full integration: 530.81 s
Same, 10 V, 50 s charge, 200 s short: 530.81 s
Peak time / tau1: 5.308
sqrt(tau0 tau1): 1414.2 s
Weak-leakage estimate: 528.19 s
Branch voltage at opening u0: 90.480 V
Initial slope: 4.524 mV/s
Peak voltage: 438.40 mV
Branch voltage u at peak: 876.81 mV
Leakage current at peak: 21.92 pA
Branch current at peak: 21.92 pA
V(tau1)/V(peak): 0.6490
tau0 that makes peak time = tau1: 100.167 s
tau1 recovered from curve: 100.000 s
Largest relative error in scan: 4.1e-12
Peak, 10 MOhm meter: 25.57 s
Peak, 10 GOhm meter: 425.2 s
Peak, 100 TOhm meter: 530.79 s
Peak, +1 pA meter bias: 535.3 s
Peak, +10 pA meter bias: 589.2 s
Temperatures compared: 300 and 310 K
Activation, leak and branch: 1.0 and 0.5 eV
Peak at higher temperature: 252.1 s
Peak, R0 ten times larger: 757.7 s
Second branch: same C1, tau2: 1000 s
Two branches, 1000 s charge, 10 s short: 2233.5 s
Two branches, 1000 s charge, 100 s short: 2645.0 s
Two branches, 100 s charge, 10 s short: 1109.7 s
Charging field: 0.20 MV/cm
Rough breakdown field: 5 MV/cm
Field at return peak: 8.77e-04 MV/cm
Schottky lowering/kT, static eps, charging: 3.67
Schottky lowering/kT, static eps, return: 0.24
Tunnelling exponent, 2 eV barrier: 966
Dipole energy/kT, 2 D, charging: 0.0322
PASS
```
